Dear colleague,

The spontaneous etch rate of silicon in fluorine atoms follows from three ingredients: the number of atoms that strike the surface, the fraction of them that react, and the number of atoms each removed silicon atom carries away. I derive the law in that order, then the selectivity against oxide and the slope of an Arrhenius plot, and finish with numbers for a sample downstream of a CF$_4$/O$_2$ discharge.

\textbf{Premises and conventions.}

(a) Fluorine atoms are the sole etchant. No ions strike the sample, and the other species from the discharge neither etch the surface nor alter its reactivity.

(b) The surface is flat and, for counting arrivals, at rest. The $z$ axis points from the gas into the solid, so an atom with $v_z>0$ is inbound.

(c) The inbound atoms have the velocity distribution of the inbound half of a Maxwellian gas without drift, with density $n$ and gas temperature $T_g$. Thus $n$ is twice the density of the inbound atoms at the surface.

(d) The fates of different fluorine atoms on the surface are independent, and the surface has temperature $T_s$.

(e) In the steady state the surface layer holds a constant amount of fluorine. Each substrate atom leaves in a volatile product containing $x$ fluorine atoms.

The etch rate $R$ is the speed at which the surface recedes, counted positive. The mass of a fluorine atom is $m$, the number density of substrate atoms is $N$, and $k$ is Boltzmann's constant.

\textbf{Step 1: the impingement flux.} The Maxwellian distribution of the single component $v_z$, normalised to one over all $v_z$, is
\begin{equation}
f(v_z)=\sqrt{\frac{m}{2\pi kT_g}}\;\exp\!\left(-\frac{m v_z^2}{2kT_g}\right).
\end{equation}
In a time $dt$, an inbound atom with component $v_z$ reaches the surface if it starts within a distance $v_z\,dt$ of it. The number of such atoms per unit area is $n f(v_z)\,dv_z\,v_z\,dt$. Dividing by $dt$ and summing over inbound atoms gives the flux
\begin{equation}
\Gamma=n\int_0^\infty v_z f(v_z)\,dv_z .
\end{equation}
The antiderivative of $v_z\exp(-mv_z^2/2kT_g)$ is $-(kT_g/m)\exp(-mv_z^2/2kT_g)$, so the integral of this factor from zero to infinity is $kT_g/m$. Therefore
\begin{equation}
\Gamma=n\,\sqrt{\frac{m}{2\pi kT_g}}\;\frac{kT_g}{m}
=n\sqrt{\frac{kT_g}{2\pi m}} .
\label{flux}
\end{equation}
With the mean speed $\bar v=\sqrt{8kT_g/(\pi m)}$ this is the familiar $\Gamma=n\bar v/4$, since $\bar v/4=\sqrt{8kT_g/(16\pi m)}$.

\textbf{Step 2: the reaction probability.} Let an arriving atom enter a weakly bound state with probability $s$, independent of its velocity and of temperature. From that state it either desorbs, at rate $k_d$, or reacts with the substrate, at rate $k_r$. The probability that it is still in the bound state after a time $t$ is $\exp[-(k_r+k_d)t]$, so the probability that an arriving atom eventually reacts is
\begin{equation}
\varepsilon=s\int_0^\infty k_r\,e^{-(k_r+k_d)t}\,dt
=\frac{s\,k_r}{k_r+k_d}.
\label{competition}
\end{equation}
Take both rates to be thermally activated with constant prefactors,
\begin{equation}
k_r=\nu_r e^{-E_r/kT_s},\qquad k_d=\nu_d e^{-E_d/kT_s},
\end{equation}
and let desorption be much faster than reaction, $k_r\ll k_d$. Then $k_r$ may be dropped from the denominator of (\ref{competition}), and
\begin{equation}
\varepsilon(T_s)=\varepsilon_0\,e^{-E_a/kT_s},\qquad
\varepsilon_0=s\,\frac{\nu_r}{\nu_d},\qquad E_a=E_r-E_d .
\label{arrhenius}
\end{equation}
Here $\varepsilon_0$ is a dimensionless prefactor, not the vacuum permittivity. The activation energy is the difference between the barriers to reaction and to desorption. The price of the approximation also follows from (\ref{competition}): the full probability lies below $s k_r/k_d$ by the relative amount
\begin{equation}
1-\frac{s k_r/(k_r+k_d)}{s k_r/k_d}=\frac{k_r}{k_r+k_d},
\end{equation}
which is small under the stated condition.

\textbf{Step 3: the fluorine balance.} Let $\sigma$ be the number of reacted fluorine atoms held in the surface layer per unit area. It grows by the reacting part of the flux and shrinks as product leaves. A surface receding at speed $R$ releases $NR$ substrate atoms per unit area and time, and these carry away $xNR$ fluorine atoms. Hence
\begin{equation}
\frac{d\sigma}{dt}=\varepsilon\,\Gamma-xNR .
\label{balance}
\end{equation}
By premise (e) the left side vanishes, and
\begin{equation}
R=\frac{\varepsilon\,\Gamma}{xN}.
\label{rate}
\end{equation}
The factor $x$ stands in the denominator because several reacting fluorine atoms share the removal of one substrate atom.

If you measure a depth $h$ that includes the start of the etch, integrate (\ref{balance}) over the etch time $t$ at constant $\varepsilon\Gamma$. This gives $h=(\varepsilon\Gamma t-\Delta\sigma)/(xN)$, where $\Delta\sigma$ is the fluorine built into the layer. Once the layer is steady, $\Delta\sigma$ stays constant, so the slope of depth against time is the rate in (\ref{rate}).

\textbf{Step 4: the rate law.} Inserting (\ref{flux}) and (\ref{arrhenius}) in (\ref{rate}) gives
\begin{equation}
R=\frac{\varepsilon_0\,e^{-E_a/kT_s}}{xN}\;n\sqrt{\frac{kT_g}{2\pi m}} .
\label{twotemperatures}
\end{equation}
The gas temperature sets the arrival rate, and the surface temperature sets the probability of reaction. From here on let the two be equal, $T_g=T_s=T$. With $\theta=E_a/k$ and a reference temperature $T_1=1$ K, the law becomes
\begin{equation}
R=a\,n\left(\frac{T}{T_1}\right)^{1/2}e^{-\theta/T},
\qquad
a=\frac{\varepsilon_0}{xN}\sqrt{\frac{kT_1}{2\pi m}} .
\label{law}
\end{equation}
The reference temperature serves to give $a$ the plain dimension of a rate divided by a density. Solving the second relation for the prefactor of the reaction probability gives
\begin{equation}
\varepsilon_0=a\,xN\sqrt{\frac{2\pi m}{kT_1}} .
\label{invert}
\end{equation}
A measured pair $(a,\theta)$ therefore yields the reaction probability at any temperature where the premises hold.

\textbf{Step 5: which density to insert.} Suppose that every atom that does not react returns to the gas with a half-Maxwellian distribution at the same $T$. The inbound atoms have density $n/2$ and carry the flux $\Gamma$. The returning atoms carry $(1-\varepsilon)\Gamma$ with the same distribution of speeds, so their density is $(1-\varepsilon)n/2$. The total density at the surface is
\begin{equation}
n_s=\frac n2+(1-\varepsilon)\frac n2=n\left(1-\frac{\varepsilon}{2}\right).
\label{surface}
\end{equation}
If your probe reads $n_s$, divide it by $1-\varepsilon/2$ before using (\ref{law}).

\textbf{Step 6: what an Arrhenius plot measures.} Define the apparent activation temperature as $\theta_{\rm app}=-d\ln R/d(1/T)$. At fixed $n$, with $u=1/T$, equation (\ref{law}) gives $\ln R=\mathrm{const}-\frac12\ln u-\theta u$, so that
\begin{equation}
\theta_{\rm app}=\theta+\frac T2\qquad(\text{fixed } n).
\label{fixedn}
\end{equation}
At fixed partial pressure $p$ of fluorine atoms, the ideal gas law $n=p/(kT)$ contributes a further factor $u$. Then $\ln R=\mathrm{const}+\frac12\ln u-\theta u$, and
\begin{equation}
\theta_{\rm app}=\theta-\frac T2\qquad(\text{fixed } p).
\label{fixedp}
\end{equation}
If you heat the sample alone and hold $n$ and $T_g$ fixed, (\ref{twotemperatures}) gives $\theta_{\rm app}=\theta$ with no correction. The quantity held constant during the temperature series thus decides which correction to apply.

\textbf{Step 7: selectivity.} Let silicon and oxide be exposed side by side to the same $n$ and $T$, and let both obey (\ref{law}) with their own constants. For the oxide, $N$ counts SiO$_2$ formula units and $x$ the fluorine atoms consumed per unit; both are contained in $a_{\rm ox}$. In the ratio of the rates, $n$ and $T^{1/2}$ cancel:
\begin{equation}
S=\frac{R_{\rm Si}}{R_{\rm ox}}
=\frac{a_{\rm Si}}{a_{\rm ox}}\,
\exp\!\left(\frac{\theta_{\rm ox}-\theta_{\rm Si}}{T}\right).
\label{selectivity}
\end{equation}
Its logarithmic derivative is
\begin{equation}
\frac{d\ln S}{dT}=-\frac{\theta_{\rm ox}-\theta_{\rm Si}}{T^2},
\end{equation}
so cooling raises the selectivity whenever the oxide has the larger activation temperature. Changing the fluorine density changes both rates by the same factor and leaves $S$ as it was.

\textbf{Numerical illustration.} Take a model silicon sample and a model oxide downstream of the discharge, at $T=$ 300 K and $n=$ 10¹⁵ cm$^{-3}$. For the silicon I assume a rate coefficient $a_{\rm Si}=$ 2.86 × 10⁻¹² \AA\,cm$^3$\,min$^{-1}$ and $\theta_{\rm Si}=$ 1248 K. For the oxide I assume $a_{\rm ox}=$ 6.1 × 10⁻¹³ \AA\,cm$^3$\,min$^{-1}$ and $\theta_{\rm ox}=$ 1892 K. I also assume a silicon density $N=$ 5 × 10²² cm$^{-3}$ and SiF$_4$ as the product, so $x=$ 4. The fluorine mass is 18.998 amu.

Equation (\ref{flux}) gives an impingement flux of 1.45 × 10¹⁹ cm$^{-2}$\,s$^{-1}$. Equation (\ref{invert}) gives $\varepsilon_0=$ 0.114, and with $E_a=k\theta_{\rm Si}=$ 0.108 eV the reaction probability is $\varepsilon=$ 0.00178. The density correction $\varepsilon/2$ in (\ref{surface}) is then 0.089 percent.

From (\ref{law}), the model silicon etches at 77.3 nm/min and the model oxide at 1.93 nm/min. The selectivity (\ref{selectivity}) has the prefactor 4.69 and the temperature difference 644 K in its exponent, which gives $S=$ 40.1. An Arrhenius plot for the silicon would show a local apparent activation temperature of 1398 K at fixed density and 1098 K at fixed partial pressure.

With best wishes,

M.